# Raman selection rule for backscattering from a zincblende (001) surface: a program that tests the result

```python
"""Raman selection rule for backscattering from a zincblende (001) surface.
Result under test: for light polarized in the xy plane and phonon wave vector
q along z, I_LO = d^2 sin^2(t_i+t_s) and I_TO = 0.
u: relative sublattice displacement; d: Raman constant, the derivative of
susceptibility with respect to u; t_i, t_s: polarization angles from [100].
R[i,j,k]: change of susceptibility component ij per displacement along k.
GaAs inputs are rough typical values; bond polarizabilities are illustrative.
"""
import itertools
import numpy as np
from scipy.optimize import brentq
from scipy.constants import (c, e, epsilon_0, hbar, k as k_B, m_e,
                             atomic_mass, pi)

# ---------- inputs ----------
wavelength = 532e-9
n_index, k_index = 4.1, 0.3
a_lat = 0.565e-9
f_TO = 8.0e12
born_charge, eps_inf = 2.2, 10.9
mass_Ga, mass_As = 69.72, 74.92
faust_henry = -0.5
temperature = 300.0
miscut_deg, aperture = 2.0, 0.5
mass_ratio = 0.067
density_low, density_high = 1e22, 2e24      # m^-3
alpha_par, alpha_perp = 0.200, 0.067        # nm^3, polarizability / eps0
power_par, power_perp = 4.0, 1.5            # bond-length exponents

# ---------- tetrahedral symmetry, found from the four bonds ----------
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bond_set = {tuple(b) for b in bonds}
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        op = np.zeros((3, 3), dtype=int)
        for row in range(3):
            op[row, perm[row]] = signs[row]
        if {tuple(op @ b) for b in bonds} == bond_set:
            operations.append(op)
assert len(operations) == 24


def invariant_projector(rank):
    total = np.zeros((3**rank, 3**rank))
    for op in operations:
        product = np.array([[1.0]])
        for _ in range(rank):
            product = np.kron(product, op)
        total += product
    return total / len(operations)


shape = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    shape[p] = 1.0
P3 = invariant_projector(3)
invariant_count = np.trace(P3)
assert abs(invariant_count - 1) < 1e-12
assert np.allclose(P3, np.outer(shape.ravel(), shape.ravel()) / 6)

# Terms linear and quadratic in q along z: which components may exist?
allowed4 = np.abs(invariant_projector(4)).sum(axis=1).reshape((3,) * 4)
allowed5 = np.abs(invariant_projector(5)).sum(axis=1).reshape((3,) * 5)
assert np.max(allowed4[:2, :2, :2, 2]) < 1e-12      # TO stays forbidden
assert np.max(allowed5[:2, :2, :2, 2, 2]) < 1e-12
assert allowed4[0, 0, 2, 2] > 1e-3                  # diagonal LO term opens

# ---------- Raman tensor from displaced bonds ----------
bond_length = np.sqrt(3) * a_lat * 1e9 / 4          # nm
cell_volume = (a_lat * 1e9)**3 / 4                  # nm^3


def susceptibility(u):
    chi = np.zeros((3, 3))
    for b in bonds:
        r = bond_length * b / np.sqrt(3) + u
        length = np.linalg.norm(r)
        along = np.outer(r, r) / length**2
        stretch = length / bond_length
        chi += alpha_par * stretch**power_par * along
        chi += alpha_perp * stretch**power_perp * (np.eye(3) - along)
    return chi / cell_volume


step = 1e-5
R = np.zeros((3, 3, 3))
for axis in range(3):
    shift = step * np.eye(3)[axis]
    R[:, :, axis] = (susceptibility(shift) - susceptibility(-shift)) / (2*step)
g = alpha_par - alpha_perp
g_prime = (power_par*alpha_par - power_perp*alpha_perp) / bond_length
d = 4 / (3*np.sqrt(3)*cell_volume) * (g_prime - 2*g/bond_length)
assert np.allclose(R / d, shape, atol=1e-7)
R_unit = R / d


def intensities(q_hat, e_in, e_out):
    F = np.einsum('ijk,i,j->k', R_unit, e_out, e_in)
    lo = (F @ q_hat)**2
    # Project out the longitudinal part before squaring.
    to = np.sum((F - (F @ q_hat)*q_hat)**2)
    return lo, to


def in_plane(angle):
    return np.array([np.cos(angle), np.sin(angle), 0.0])


z_axis = np.array([0.0, 0.0, 1.0])
rng = np.random.default_rng(4)
for t_i, t_s in rng.uniform(0, 2*pi, (40, 2)):
    lo, to = intensities(z_axis, in_plane(t_i), in_plane(t_s))
    assert abs(lo - np.sin(t_i + t_s)**2) < 1e-6
    assert to < 1e-12

# Control surface (110): the rule is reversed.
q110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
v110 = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
control_lo, control_to = intensities(q110, v110, v110)
for t_i, t_s in rng.uniform(0, 2*pi, (10, 2)):
    e_in = np.cos(t_i)*v110 + np.sin(t_i)*z_axis
    e_out = np.cos(t_s)*v110 + np.sin(t_s)*z_axis
    assert intensities(q110, e_in, e_out)[0] < 1e-12
assert abs(control_to - 1) < 1e-6

# ---------- longitudinal and transverse modes ----------
w_TO = 2*pi*f_TO
mu = mass_Ga*mass_As/(mass_Ga + mass_As)*atomic_mass
volume = a_lat**3/4
charge = born_charge*e
S = charge**2/(epsilon_0*mu*volume)


def dynamical_matrix(q_hat):
    matrix = w_TO**2*np.eye(3)
    for axis in range(3):
        polarization = charge/volume*np.eye(3)[axis]
        field = -q_hat*(q_hat @ polarization)/(epsilon_0*eps_inf)
        matrix[:, axis] -= charge*field/mu
    return matrix


w_LO = brentq(lambda w: eps_inf + S/(w_TO**2 - w**2), 1.0001*w_TO, 2*w_TO)
for q_hat in (z_axis, q110, np.array([1.0, 2.0, 2.0])/3):
    values, vectors = np.linalg.eigh(dynamical_matrix(q_hat))
    assert np.allclose(np.sqrt(values), [w_TO, w_TO, w_LO], rtol=1e-9)
    assert abs(abs(vectors[:, 2] @ q_hat) - 1) < 1e-9

# ---------- wafer miscut towards [110] ----------


def miscut_case(angle):
    s, co = np.sin(angle), np.cos(angle)
    q_hat = s*q110 + co*z_axis
    tilted = co*q110 - s*z_axis
    return (intensities(q_hat, tilted, tilted),
            intensities(q_hat, v110, v110),
            intensities(q_hat, v110, tilted))


for angle in np.radians([2, 10, 25, 50]):
    s, co = np.sin(angle), np.cos(angle)
    expected = [(co**2*(co**2 - 2*s**2)**2, 9*s**2*co**4),
                (co**2, s**2), (0, s**2)]
    assert np.allclose(miscut_case(angle), expected, atol=1e-6)
miscut = miscut_case(np.radians(miscut_deg))

# ---------- finite aperture: incoherent average over ray pairs ----------
# Polarization-dependent surface transmission is left out. At NA 0.5 a bare
# surface raises LO for both polarizations along [100] to about 3e-4 d^2.


def rays(NA, axis, polarization):
    nodes, weights = np.polynomial.legendre.leggauss(6)
    area, weights = (nodes + 1)/2, weights/2
    phi = 2*pi*np.arange(16)/16
    sine = np.repeat(NA*np.sqrt(area)/n_index, 16)
    phis = np.tile(phi, 6)
    directions = np.stack([sine*np.cos(phis), sine*np.sin(phis),
                           axis[2]*np.sqrt(1 - sine**2)], axis=1)
    projection = directions @ polarization
    factor = projection/(1 + directions @ axis)
    fields = polarization - factor[:, None]*(axis + directions)
    assert np.max(np.abs(np.sum(fields*directions, axis=1))) < 1e-12
    return directions, fields, np.repeat(weights, 16)/16


def aperture_average(NA, t_i, t_s):
    k_in, e_in, w_in = rays(NA, -z_axis, in_plane(t_i))
    k_out, e_out, w_out = rays(NA, z_axis, in_plane(t_s))
    F = np.einsum('ijk,ai,bj->abk', R_unit, e_out, e_in, optimize=True)
    q = k_in[None, :, :] - k_out[:, None, :]
    q /= np.linalg.norm(q, axis=2)[:, :, None]
    long_part = np.sum(F*q, axis=2)
    trans = np.sum((F - long_part[:, :, None]*q)**2, axis=2)
    return w_out @ long_part**2 @ w_in, w_out @ trans @ w_in


def aperture_formula(NA, t_i, t_s):
    return NA**2/(2*n_index**2)*(1 + 1.5*np.sin(t_i + t_s)**2)


for t_i, t_s in [(0, 0), (0, pi/2), (pi/4, pi/4), (0.3, 0.8)]:
    numeric = aperture_average(0.05, t_i, t_s)[1]
    # Next order is smaller by about (NA/n)^2 = 1.5e-4.
    assert abs(numeric/aperture_formula(0.05, t_i, t_s) - 1) < 2e-3
lens_110 = aperture_average(aperture, pi/4, pi/4)
lens_100 = aperture_average(aperture, 0, 0)
lens_formula = aperture_formula(aperture, pi/4, pi/4)

# ---------- electro-optic and thermal factors ----------
field_per_u = -charge/(volume*epsilon_0*eps_inf)
static_u_per_field = charge/(mu*w_TO**2)
electro_optic = static_u_per_field/faust_henry      # in units of d
ratio_d = 1 + electro_optic*field_per_u
formula_d = 1 - (w_LO**2 - w_TO**2)/(faust_henry*w_TO**2)
assert abs(ratio_d/formula_d - 1) < 1e-9


def stokes_occupation(w):
    x = hbar*w/(k_B*temperature)
    levels = np.arange(200)
    weights = np.exp(-x*levels)
    summed = np.sum((levels + 1)*weights)/np.sum(weights)
    assert abs(summed*(1 - np.exp(-x)) - 1) < 1e-10
    return summed


occ_TO, occ_LO = stokes_occupation(w_TO), stokes_occupation(w_LO)
thermal_ratio = occ_TO/w_TO/(occ_LO/w_LO)
lens_ratio = lens_110[1]/lens_110[0]
corrected_ratio = lens_ratio*thermal_ratio/ratio_d**2
miscut_ratio = miscut[0][1]/miscut[0][0]
corrected_miscut = miscut_ratio*thermal_ratio/ratio_d**2

# ---------- wave vector, retardation and free carriers ----------
# The coupled modes use the small-q electron response; at the phonon wave
# vector q computed here their frequencies differ.
q = 4*pi*n_index/wavelength
depth = wavelength/(4*pi*k_index)
w_polariton = brentq(
    lambda w: ((c*q)**2 - eps_inf*w**2)*(w_TO**2 - w**2)/w_TO**4
    - S*w**2/w_TO**4, 0.99*w_TO, w_TO, rtol=1e-14)
retardation = 1 - w_polariton/w_TO


def coupled_modes(density):
    wp2 = density*e**2/(epsilon_0*eps_inf*mass_ratio*m_e)
    coupling = np.sqrt(wp2*(w_LO**2 - w_TO**2))
    modes = np.sqrt(np.linalg.eigvalsh([[w_LO**2, coupling],
                                        [coupling, wp2]]))
    for w in modes:
        epsilon = eps_inf + S/(w_TO**2 - w**2) - eps_inf*wp2/w**2
        assert abs(epsilon) < 1e-6
    return np.sqrt(wp2), modes


wp_low, modes_low = coupled_modes(density_low)
wp_high, modes_high = coupled_modes(density_high)

# ---------- printed numbers ----------
THz = 2*pi*1e12
wavenumber = 2*pi*c*100
print(f"laser wavelength: {wavelength*1e9:.0f} nm")
print(f"refractive index n, k: {n_index}, {k_index}")
print(f"lattice constant: {a_lat*1e9:.3f} nm")
print(f"masses Ga, As: {mass_Ga}, {mass_As} u")
print(f"Born charge, eps_inf: {born_charge} e, {eps_inf}")
print(f"TO frequency: {w_TO/THz:.2f} THz = {w_TO/wavenumber:.0f} cm^-1")
print(f"LO frequency: {w_LO/THz:.2f} THz = {w_LO/wavenumber:.0f} cm^-1")
print(f"phonon wave vector: {q*1e-9:.4f} nm^-1")
print(f"q / (2 pi/a): {q*a_lat/(2*pi):.4f}")
print(f"Td operations, invariant tensors: {len(operations)}, "
      f"{invariant_count:.0f}")
print(f"bond length, cell volume: {bond_length:.4f} nm, "
      f"{cell_volume:.5f} nm^3")
print(f"bond alpha along, across: {alpha_par}, {alpha_perp} nm^3")
print(f"bond-length exponents: {power_par}, {power_perp}")
print(f"model susceptibility: {susceptibility(np.zeros(3))[0, 0]:.2f}")
print(f"g, g': {g:.3f} nm^3, {g_prime:.3f} nm^2")
print(f"Raman constant d: {d:.2f} nm^-1")
print("ideal (001) intensities in units of d^2:")
for label, t_i, t_s in [("[100],[100]", 0, 0), ("[100],[010]", 0, pi/2),
                        ("[110],[110]", pi/4, pi/4),
                        ("[110],[1-10]", pi/4, -pi/4)]:
    lo, to = intensities(z_axis, in_plane(t_i), in_plane(t_s))
    print(f"  {label}: LO {lo:.3f}, TO {to:.3f}")
print(f"(110) control, both [1-10]: LO {control_lo:.3f}, "
      f"TO {control_to:.3f}")
print(f"miscut towards [110]: {miscut_deg:.1f} degrees")
for label, pair in zip(("both in tilt plane", "both [1-10]", "crossed"),
                       miscut):
    print(f"  {label}: LO {pair[0]:.5f}, TO {pair[1]:.5f} d^2")
print(f"lens NA: {aperture}")
print(f"largest internal angle: "
      f"{np.degrees(np.arcsin(aperture/n_index)):.2f} degrees")
print(f"lens, both [110]: LO {lens_110[0]:.5f}, TO {lens_110[1]:.5f} d^2")
print(f"leading TO formula, both [110]: {lens_formula:.5f} d^2")
print(f"lens, both [100]: LO {lens_100[0]:.2e}, TO {lens_100[1]:.2e} d^2")
print(f"Faust-Henry coefficient: {faust_henry}")
print(f"d_LO/d: {ratio_d:.3f}; squared: {ratio_d**2:.3f}")
print(f"temperature: {temperature:.0f} K")
print(f"nbar+1 for TO, LO: {occ_TO:.3f}, {occ_LO:.3f}")
print(f"thermal TO/LO factor: {thermal_ratio:.3f}")
print(f"lens TO/LO, geometry only: {100*lens_ratio:.2f} %")
print(f"lens TO/LO, with both factors: {100*corrected_ratio:.2f} %")
print(f"miscut TO/LO, tilt plane, geometry: {100*miscut_ratio:.2f} %")
print(f"miscut TO/LO, with both factors: {100*corrected_miscut:.2f} %")
print(f"light intensity decay depth: {depth*1e9:.0f} nm")
print(f"relative q half-width k/n: {k_index/n_index:.3f}")
print(f"relative TO retardation shift: {retardation:.1e}")
print(f"electron mass ratio: {mass_ratio}")
for density, wp, modes in [(density_low, wp_low, modes_low),
                           (density_high, wp_high, modes_high)]:
    print(f"carriers {density*1e-6:.0e} cm^-3: plasma {wp/THz:.2f} THz")
    print(f"  small-q coupled modes: {modes[0]/THz:.3f}, {modes[1]/THz:.3f} THz")
print(f"small-q LO shift at low density: {(modes_low[1]-w_LO)/THz:.4f} THz")
print("no test failed")
```

Running it gives:

```
laser wavelength: 532 nm
refractive index n, k: 4.1, 0.3
lattice constant: 0.565 nm
masses Ga, As: 69.72, 74.92 u
Born charge, eps_inf: 2.2 e, 10.9
TO frequency: 8.00 THz = 267 cm^-1
LO frequency: 8.72 THz = 291 cm^-1
phonon wave vector: 0.0968 nm^-1
q / (2 pi/a): 0.0087
Td operations, invariant tensors: 24, 1
bond length, cell volume: 0.2447 nm, 0.04509 nm^3
bond alpha along, across: 0.2, 0.067 nm^3
bond-length exponents: 4.0, 1.5
model susceptibility: 9.88
g, g': 0.133 nm^3, 2.859 nm^2
Raman constant d: 30.25 nm^-1
ideal (001) intensities in units of d^2:
  [100],[100]: LO 0.000, TO 0.000
  [100],[010]: LO 1.000, TO 0.000
  [110],[110]: LO 1.000, TO 0.000
  [110],[1-10]: LO 0.000, TO 0.000
(110) control, both [1-10]: LO 0.000, TO 1.000
miscut towards [110]: 2.0 degrees
  both in tilt plane: LO 0.99150, TO 0.01094 d^2
  both [1-10]: LO 0.99878, TO 0.00122 d^2
  crossed: LO 0.00000, TO 0.00122 d^2
lens NA: 0.5
largest internal angle: 7.00 degrees
lens, both [110]: LO 0.98155, TO 0.01844 d^2
leading TO formula, both [110]: 0.01859 d^2
lens, both [100]: LO 2.52e-05, TO 7.39e-03 d^2
Faust-Henry coefficient: -0.5
d_LO/d: 1.377; squared: 1.896
temperature: 300 K
nbar+1 for TO, LO: 1.385, 1.329
thermal TO/LO factor: 1.136
lens TO/LO, geometry only: 1.88 %
lens TO/LO, with both factors: 1.13 %
miscut TO/LO, tilt plane, geometry: 1.10 %
miscut TO/LO, with both factors: 0.66 %
light intensity decay depth: 141 nm
relative q half-width k/n: 0.073
relative TO retardation shift: 3.1e-06
electron mass ratio: 0.067
carriers 1e+16 cm^-3: plasma 1.05 THz
  small-q coupled modes: 0.963, 8.731 THz
carriers 2e+18 cm^-3: plasma 14.86 THz
  small-q coupled modes: 7.717, 15.404 THz
small-q LO shift at low density: 0.0102 THz
no test failed
```
